# Two-dimensional scattering by charged dislocation lines with in-plane screening

A straight charged line looks the same at every height and from every direction around it. When it crosses a quantum well at right angles, its bare potential therefore depends only on the in-plane distance \(r\), and its Fourier transform only on \(q=|\mathbf q|\). Let the line carry \(n_L\) trapped electrons per unit length in a medium of dielectric constant \(\kappa\), and let the carriers have mass \(M\) and Fermi wave number \(k\). In atomic units (\(\hbar=e=m_e=4\pi\epsilon_0=1\)) the potential energy of a carrier is \(n_L/\kappa\) times a function of \(q_sr\), where \(q_s\propto M/\kappa\) is the only inverse length that a thin sheet can supply in the Thomas–Fermi model, where the response is the same at every \(q\). With lengths measured in \(1/k\), the Schrödinger equation contains just two numbers,

\[
a=\frac{q_s}{2k}=\frac{M}{\kappa k},\qquad \eta=\frac{n_L}{k},
\]

because the strength \(Mn_L/(\kappa k^2)\) equals \(a\eta\). The value \(q_s=2M/\kappa\) used here is derived below. The transport cross-section, a length in two dimensions, must be \(\sigma_{\rm tr}=S(a,\eta)/k\). For independent lines of areal density \(N\), the rate is \(1/\tau=N(k/M)\sigma_{\rm tr}\), and the mobility in units of \(e/\hbar\) is

\[
\mu=\frac{\tau}{M}=\frac{1}{N\,S(a,\eta)} .
\]

In the Born approximation the rate is quadratic in the potential, so \(S=(a\eta)^2C(a)\). It remains to find \(C(a)\).

The assumptions are these. The lines are parallel, infinitely long and randomly placed. The electron gas has density \(n\), two spins, one valley, one occupied subband and an isotropic mass, so \(k^2=2\pi n\). Screening is static and linear, at zero temperature unless stated otherwise. \(U\) denotes the potential energy of an electron, positive for repulsion, with \(U(\mathbf q)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}U(\mathbf r)\).

For one trapped electron at height zero, the in-plane transform \(v(q,z)\) of Poisson's equation is

\[
\left(\frac{d^2}{dz^2}-q^2\right)v=-\frac{4\pi}{\kappa}\delta(z).
\]

The decaying solution is \(Ae^{-q|z|}\). Its slope jumps by \(-2qA\), which must equal \(-4\pi/\kappa\), so \(v=2\pi e^{-q|z|}/(\kappa q)\). Adding all charges on the line gives

\[
U_0(q)=n_L\int_{-\infty}^{\infty}\frac{2\pi}{\kappa q}e^{-q|z|}\,dz=\frac{4\pi n_L}{\kappa q^2}.
\]

This is independent of the electron's height, so averaging over the subband density \(|\psi(z)|^2\) changes nothing. The thickness of the well enters only through the screening.

First-order perturbation theory gives the induced density \(\delta n=-\Pi U\). The two occupation terms contribute equally after a shift of the summation momentum, and with both spins

\[
\Pi(q)=4\,\mathrm P\!\!\int\!\frac{d^2p}{(2\pi)^2}\frac{f_p}{E_{\mathbf p+\mathbf q}-E_{\mathbf p}},\qquad
E_{\mathbf p+\mathbf q}-E_{\mathbf p}=\frac{q^2+2pq\cos\theta}{2M}.
\]

The principal-value angular integral of \(1/(q^2+2pq\cos\theta)\) is \(2\pi/(q\sqrt{q^2-4p^2})\) for \(2p<q\). For \(2p>q\) the substitution \(t=\tan(\theta/2)\) turns it into a multiple of \(\mathrm P\int_{-\infty}^{\infty}dt/(c^2-t^2)\). The antiderivative \((2c)^{-1}\ln|(c+t)/(c-t)|\) vanishes at both ends, and its singularities cancel at each pole, so the integral is zero. Hence, for \(q\le2k\),

\[
\Pi=\frac{4M}{\pi q}\int_0^{q/2}\frac{p\,dp}{\sqrt{q^2-4p^2}}=\frac{4M}{\pi q}\,\frac q4=\frac M\pi .
\]

In the Born approximation, elastic scattering on the Fermi circle needs no larger \(q\). The induced charge acts back through the sheet interaction \(2\pi F(q)/(\kappa q)\), where \(F=\iint|\psi(z)|^2|\psi(z')|^2e^{-q|z-z'|}dz\,dz'\). Thus

\[
U=U_0+\frac{2\pi F}{\kappa q}\left(-\frac M\pi U\right)
\quad\Longrightarrow\quad
U(q)=\frac{4\pi n_L}{\kappa q\,[q+q_sF(q)]},\qquad q_s=\frac{2M}{\kappa}.
\]

At small \(q\) screening weakens the divergence from \(1/q^2\) to \(1/q\) but does not remove it. To see what this means in space, take a thin sheet, \(F=1\), and use \(\Pi=M/\pi\) at all \(q\). This is the Thomas–Fermi model, which overstates the zero-temperature response beyond \(2k\). The inverse transform is

\[
U(r)=\frac{2n_L}{\kappa}\int_0^\infty\frac{J_0(qr)}{q+q_s}dq
=\frac{2n_L}{\kappa}\int_0^\infty\frac{e^{-q_st}}{\sqrt{r^2+t^2}}dt
=\frac{\pi n_L}{\kappa}\left[\mathbf H_0(q_sr)-Y_0(q_sr)\right].
\]

The second form follows from \(1/(q+q_s)=\int_0^\infty e^{-(q+q_s)t}dt\) and \(\int_0^\infty J_0(qr)e^{-qt}dq=(r^2+t^2)^{-1/2}\). The third is the standard integral representation of the Struve function \(\mathbf H_0\) minus the Bessel function \(Y_0\). Near the line, \(U\) varies as \(-(2n_L/\kappa)\ln r\), the unscreened result. Far away the square root may be replaced by \(r\), so that

\[
U\to\frac{2n_L}{\kappa q_sr}=\frac{n_L}{Mr},\qquad \delta n\to-\frac{n_L}{\pi r}.
\]

The density tail contains neither mass nor dielectric constant. It removes \(2n_L\) electrons per unit radius: an infinite line has unlimited charge above and below the sheet, and the sheet responds to more of it as the radius grows.

For the transport rate, each line scatters independently, and the golden rule is weighted with \(1-\cos\theta\):

\[
\frac1\tau=2\pi N\int\frac{d^2k'}{(2\pi)^2}|U(q)|^2(1-\cos\theta)\,\delta(E_{k'}-E_k)
=\frac{NM}{2\pi}\int_0^{2\pi}|U(q)|^2(1-\cos\theta)\,d\theta ,
\]

since \(\int k'dk'\,\delta(E_{k'}-E_k)=M\). Put \(u=\sin(\theta/2)\), so that \(q=2ku\) and \(1-\cos\theta=2u^2\). The two halves of the circle contribute equally, each with \(d\theta=2du/\sqrt{1-u^2}\), and the angular integral becomes \(8\int_0^1u^2|U|^2du/\sqrt{1-u^2}\). For \(F=1\),

\[
|U|^2=\frac{16\pi^2n_L^2}{\kappa^2(2ku)^2(2k)^2(u+a)^2}
=\frac{\pi^2n_L^2}{\kappa^2k^4u^2(u+a)^2}.
\]

The factor \(u^2\) cancels, and

\[
\frac1\tau=\frac{4\pi NMn_L^2}{\kappa^2k^4}I(a),\qquad
I(a)=\int_0^1\frac{du}{(u+a)^2\sqrt{1-u^2}} .
\]

With \(M/\kappa=ak\) this is \(S=4\pi a^2\eta^2I(a)\), so \(C=4\pi I\), as the scaling argument required.

The integral has a closed form. Let \(J(a)=\int_0^{\pi/2}d\varphi/(a+\cos\varphi)\); then \(I=-dJ/da\). With \(t=\tan(\varphi/2)\), \(J=\int_0^12\,dt/[(a+1)+(a-1)t^2]\), which gives

\[
J=\frac{\operatorname{arcosh}(1/a)}{\sqrt{1-a^2}}\ (a<1),\qquad
J=\frac{\arccos(1/a)}{\sqrt{a^2-1}}\ (a>1).
\]

The derivatives of the numerators are \(-1/(a\sqrt{1-a^2})\) and \(1/(a\sqrt{a^2-1})\), respectively. Therefore

\[
I=\frac1{a(1-a^2)}-\frac{a\operatorname{arcosh}(1/a)}{(1-a^2)^{3/2}}\ (a<1),
\]
\[
I=\frac{a\arccos(1/a)}{(a^2-1)^{3/2}}-\frac1{a(a^2-1)}\ (a>1),
\]

and \(I(1)=\frac12\int_0^1(1+t^2)dt=2/3\).

For strong screening, \(a\gg1\), one has \(I\to\pi/(2a^2)\). For weak screening, \(a\ll1\), the region \(u\sim a\) dominates and \(I\to1/a\). The corresponding mobilities, in units of \(e/\hbar\), are

\[
\mu\to\frac{k^2}{2\pi^2Nn_L^2}=\frac{n}{\pi Nn_L^2},\qquad
\mu\to\frac{k^3}{2\pi Nq_sn_L^2}\propto n^{3/2}.
\]

Both density laws hold \(N\) and \(n_L\) fixed, and both are Born results. The ratio \(\eta/a=n_L\kappa/M\) does not change with density, so the first law, which needs \(a\gg1\) together with small \(\eta\), applies only to weakly charged lines with \(n_L\kappa/M\ll1\). Large \(a\) also means a dilute gas, \(r_s=\sqrt2\,a\), for which mean-field screening is itself doubtful. In the first, mass and dielectric constant have dropped out, as they did from the far density tail.

The total scattering rate behaves differently. Without the weight \(1-\cos\theta\), the integrand near \(u=0\) is proportional to \(1/(a^2u^2)\), so the Born total rate diverges as the inverse of the smallest angle. Some length outside the model, such as the line length or the distance between lines, must cut it off. The transport rate needs no cutoff.

Consider a channel of the GaN transistor type, with rough parameters \(M=0.2\), \(\kappa=9.5\), \(n=10^{13}\ \mathrm{cm^{-2}}\), \(N=10^9\ \mathrm{cm^{-2}}\) and partly filled lines with \(n_L=0.5\ \mathrm{nm^{-1}}\). All electrons are placed in the lowest subband; at this density a real channel may also hold some in a second one, depending on the field in the buffer, and heating to room temperature makes this more likely. Then \(k=0.793\ \mathrm{nm^{-1}}\), the Fermi energy is \(0.120\) eV and \(q_s=0.796\ \mathrm{nm^{-1}}\). The dimensionless numbers are \(a=0.502\), \(\eta=0.631\) and \(I=1.645\), so

\[
k\sigma_{\rm tr}=4\pi(0.502)^2(0.631)^2(1.645)\simeq2.07 .
\]

Dividing \(e/\hbar\) by \(N\times2.07\) gives \(\mu=7.3\times10^5\ \mathrm{cm^2/Vs}\), or \(\tau=83\) ps. The local Born exponent \(d\ln\mu/d\ln n\) is \(1.39\), between the two limits; the correction beyond Born found below varies with density and lowers it. If momentum transfers below the inverse mean line spacing, \(316\) nm, are discarded, the Born total rate is still about \(580\) times the transport rate. That ratio depends on this crude cutoff, and it is not a prediction of the quantum lifetime: it implies a total cross-section \(580\times2.07/k\approx1500\) nm, several times the line spacing, where independent Born scattering no longer holds.

Is the Born approximation adequate here? In two dimensions the scattered intensity is

\[
|f(\theta)|^2=\frac1{2\pi k}\Big|\sum_m c_me^{im\theta}\Big|^2,\qquad c_m=e^{2i\delta_m}-1,
\]

with \(\delta_m\) the phase shift at angular momentum \(m\). Integrating with weight \(1-\cos\theta\) couples only neighbouring \(m\):

\[
\sigma_{\rm tr}=\frac1{2k}\sum_{m=-\infty}^{\infty}|c_{m+1}-c_m|^2
=\frac4k\sum_{m=0}^{\infty}\sin^2(\delta_{m+1}-\delta_m),
\]

where \(\delta_{-m}=\delta_m\) pairs the terms. For the tail \(n_L/(Mr)\) taken alone, the radial equation is the Coulomb equation with \(\ell=m-\frac12\). Its phase is \(\arg\Gamma(m+\frac12+i\eta)\), so \(\delta_{m+1}-\delta_m=\arctan[\eta/(m+\frac12)]\), and

\[
k\sigma_{\rm tr}=4\sum_{m=0}^{\infty}\frac{\eta^2}{\eta^2+(m+\frac12)^2}=2\pi\eta\tanh(\pi\eta).
\]

The Born value, from \(a\gg1\), is \(2\pi^2\eta^2\). At \(\eta=1\) the numerically integrated radial equation gives \(6.26\), in agreement with \(2\pi\tanh\pi\), against a Born value of \(19.7\). The Born approximation thus requires small \(\eta\) in this limit. For the lines of the example \(\eta/a=1.26\), so \(a\gg1\) brings \(\eta\gg1\), where \(k\sigma_{\rm tr}\to2\pi\eta\) and \(\mu\to k/(2\pi Nn_L)\propto n^{1/2}\) replaces the linear Born law.

At \(a=0.502\) the correction does not have one sign. Phase shifts for the full potential \(U(r)\) give \(1.29\) times the Born rate at \(\eta=0.631\), which lowers the mobility to \(5.7\times10^5\ \mathrm{cm^2/Vs}\). For a full line, about one electron per \(c\) period of GaN (\(0.52\) nm), taken as \(n_L=2\ \mathrm{nm^{-1}}\) with \(\eta=2.52\), they give \(0.47\) times the Born rate. These two numbers do not isolate the cause of the sign change, but they show that the pure-tail formula cannot be used as a correction factor here.

Linear screening has its own limit. In the Thomas–Fermi model the density reaches zero where \(U\) equals the Fermi energy, and the linear formula would make it negative closer in. This radius is \(1.2\) nm in the example, close to \(1/k\), and \(6.2\) nm for the full line. The phase-shift results treat the linearly screened potential without the Born approximation; they do not repair the screening inside this core, and that error has not been sized.

Other neglected effects can be estimated as factors on the thin-sheet Born mobility, each with the remaining settings fixed. For a subband density \(|\psi|^2=\frac12b^3z^2e^{-bz}\) and \(x=q/b\), the form factor is \(F=(8+9x+3x^2)/[8(1+x)^3]\). With \(b=1.25\ \mathrm{nm^{-1}}\), a mean depth of \(2.4\) nm, the factor is \(0.59\): a thicker layer screens less well at finite \(q\). Exchange between the electrons, estimated by Hubbard's factor \(1-q/(2\sqrt{q^2+k^2})\) on \(q_s\), gives \(0.75\). A mass ten per cent heavier gives \(0.93\).

At temperature \(T\), the response is the zero-temperature one averaged over Fermi energies with weight \(-\partial f/\partial E\). For \(q>2k'\), where \(k'\) belongs to the energy in question, stopping the integral for \(\Pi\) at \(k'\) gives \((M/\pi)[1-\sqrt{1-4k'^2/q^2}]\). The mobility then follows from

\[
\langle\tau\rangle=\frac{\int E\,\tau(E)(-\partial f/\partial E)\,dE}{\int E(-\partial f/\partial E)\,dE}.
\]

At 300 K this raises the mobility by a factor \(1.17\). Thickness, exchange and temperature together give \(0.61\), or \(4.4\times10^5\ \mathrm{cm^2/Vs}\) in the Born approximation; the separate factors do not simply multiply.

A metal gate at distance \(d\), on which the line ends, adds image charges of opposite sign. Summing them multiplies \(U_0\) by \(1-e^{-qd}\) and the sheet interaction by \(1-e^{-2qd}\). For \(d=20\) nm the mobility changes by a factor \(1.09\).

Edge dislocations also strain the crystal. In isotropic elasticity the dilatation is \(-(B/2\pi)h\sin\theta/r\), with Burgers length \(B\), Poisson ratio \(\nu\), \(h=(1-2\nu)/(1-\nu)\), and \(\theta\) here measured from the Burgers vector. Since \(\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\sin\theta/r=-2\pi i\sin\phi/q\), with \(\phi\) the direction of \(\mathbf q\), a deformation potential \(D\) gives the screened amplitude \(iDBh\sin\phi/(q+q_s)\). It is imaginary while the charge amplitude is real, so in the Born approximation the two rates add without interference. Averaged over orientations, with rough values \(D=8\) eV, \(B=0.32\) nm and \(\nu=0.3\), the strain rate is \(0.83\) of the charge rate; the ratio varies as \((DBh)^2\), so only its order is significant. For edge lines with the charge of this example, strain is therefore a comparable channel, and since its rate does not depend on \(n_L\), its relative weight grows as the lines empty.

Set beside a real GaN channel, whose room-temperature mobility is roughly \(2000\ \mathrm{cm^2/Vs}\) and is limited largely by phonons, the charge scattering calculated for this example supplies less than one per cent of the total scattering rate. It can matter at low temperature, when other scattering is weak, or at much higher dislocation density. The line occupancy is an uncertain input, since it depends on growth and on the position of the Fermi level, and the Born rate varies as its square. Of the simplifications sized here for the charge channel at \(n_L=0.5\ \mathrm{nm^{-1}}\), the thin sheet matters most: restoring a finite thickness lowers the Born mobility by about 41 per cent, a figure that need not hold beyond the Born approximation. For the full line the Born approximation is the larger error. Clustering of dislocations, occupation of a second subband and nonlinear screening near the core remain outside these estimates. The numerical output below lists the values used.

## Values computed for the example and the checks

```
mass ratio M = 0.2, dielectric constant = 9.5
electron density n = 1.0e+13 cm^-2
dislocation density N = 1.0e+09 cm^-2
line charge nL = 0.5 electrons/nm
Fermi wave number kF = 0.7927 nm^-1
Fermi energy = 0.1197 eV
screening wave number qs = 0.7957 nm^-1
a = qs/(2 kF) = 0.5019
eta = nL/kF = 0.6308
angular integral I(a) = 1.6452
Born kF*sigma_tr = 2.0721
Born transport time = 83.37 ps
Born mobility = 7.3318e+05 cm2/Vs
exponent dln(mu)/dln(n) = 1.386
phase-shift kF*sigma_tr = 2.6743
phase-shift/Born rate, nL=0.5/nm = 1.291
phase-shift mobility = 5.6809e+05 cm2/Vs
nearly full line: nL = 2.0 /nm, eta = 2.523
phase-shift/Born rate, full line = 0.468
radius where U=EF, nL=0.5/nm = 1.179 nm
radius where U=EF, full line = 6.158 nm
pure 1/r, eta=1: phase-shift kF*sigma = 6.2595
pure 1/r, eta=1: Born kF*sigma = 19.7392
mean line spacing = 316.2 nm
total/transport Born rate, q>1/spacing = 581
Factors on the thin-sheet Born mobility:
  thickness, b = 1.25 nm^-1, depth 2.40 nm: 0.589
  exchange in screening (Hubbard): 0.749
  temperature 300 K, kT/EF = 0.216: 1.173
  metal gate at 20 nm: 1.087
  mass 10 percent heavier: 0.930
  thickness, exchange and 300 K together: 0.606
Born mobility with these three = 4.4462e+05 cm2/Vs
strain inputs: D = 8.0 eV, Burgers length = 0.32 nm
strain input: Poisson ratio = 0.3
edge strain rate/charge rate (Born) = 0.832
```
